**Ground-level shift of a hard-walled well in a uniform field**

To second order, a field \(F\) lowers the ground level of a well of width \(L\) by \(Cme^2F^2L^4/\hbar^2\), with \(C=(15-\pi^2)/(24\pi^4)\), where \(m\) is the mass along the field, \(e\) the elementary charge, and the energy zero is the potential at the well centre. The program asserts symbolically that the first-order wavefunction satisfies its equation and boundary conditions and gives the stated energy coefficient. It also asserts agreement with the sum over states, with weak-field diagonalization and with the weak-field limit of the Airy-function level. For an 8 nm silicon film at 0.020 MV/cm the output gives a second-order lowering of 0.434 meV, which is 1.2 % above the full hard-wall value of 0.429 meV. A finite oxide barrier raises the lowering to 0.466 meV, and the program asserts that an effective width reproduces this ratio within 1 %. Image repulsion, computed separately with hard walls, reduces the lowering to 0.341 meV; the interface conditions of the image charges are asserted as well. The masses, permittivities and barrier height are rough typical values.

## Numerical verification

```python
# RESULT UNDER TEST
# An electron in a hard-walled well of width L, in a field F along z, has its
# ground level lowered to second order by C*m*e^2*F^2*L^4/hbar^2, where
# C = (15 - pi^2)/(24 pi^4). Energies are measured from the well centre.
# m: mass along z; e: elementary charge; x = z/L runs from -1/2 to 1/2.
# Scaled energy unit: hbar^2/(m L^2). Scaled field: f = e F L / unit.
# The example is a silicon film between oxides; material data are rough.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

C = (15 - np.pi**2) / (24 * np.pi**4)

# Symbolic test of the first-order state and the second-order energy.
u = sp.symbols("u", real=True)
g = (u * sp.cos(u) + (u**2 - sp.pi**2 / 4) * sp.sin(u)) / 4
assert sp.simplify(sp.diff(g, u, 2) + g - u * sp.cos(u)) == 0
assert sp.simplify(g.subs(u, sp.pi / 2)) == 0
assert sp.simplify(g.subs(u, -sp.pi / 2)) == 0
integral = sp.integrate(sp.expand(u * sp.cos(u) * g), (u, -sp.pi / 2, sp.pi / 2))
assert sp.simplify(2 * integral / sp.pi - (sp.pi**2 - 15) / 48) == 0

# Sine basis; the position matrix comes from quadrature.
nodes, weights = np.polynomial.legendre.leggauss(400)
x, w = nodes / 2, weights / 2
n = np.arange(1, 31)
basis = np.sqrt(2) * np.sin(np.pi * n[:, None] * (x + 0.5))
position = (basis * (w * x)) @ basis.T
kinetic = np.diag(n**2 * np.pi**2 / 2)


def ground(f, extra=0.0):
    values, vectors = np.linalg.eigh(kinetic + f * position + extra)
    return values[0], vectors[:, 0]


# Matrix elements and the sum over intermediate states.
for k in range(2, 13):
    formula = -8 * k / (np.pi**2 * (k**2 - 1)**2) if k % 2 == 0 else 0.0
    assert abs(position[k - 1, 0] - formula) < 1e-12
state_sum = sum(k**2 / (k**2 - 1)**5 for k in range(2, 400, 2))
assert abs(state_sum - np.pi**2 * (15 - np.pi**2) / 3072) < 1e-13
C_from_sum = 128 / np.pi**6 * state_sum
assert abs(C_from_sum / C - 1) < 1e-10
share_n2 = (4 / 3**5) / state_sum

# First-order state and displacement against diagonalization in a weak field.
f_weak = 0.01
vector = ground(f_weak)[1]
g_numeric = sp.lambdify(u, g, "numpy")(np.pi * x)
projection = basis @ (w * np.sqrt(2) * 2 / np.pi**3 * g_numeric)
assert np.allclose(vector[1:] / vector[0] / f_weak, projection[1:],
                   rtol=0, atol=2e-6)
assert abs((vector @ position @ vector) / (-2 * C * f_weak) - 1) < 1e-4

# Exact level: a combination of Airy functions vanishing at both walls.
mp.mp.dps = 30


def airy_level(f):
    f = mp.mpf(f)
    scale = mp.cbrt(2 * f)

    def wall_condition(energy):
        left = scale * (-mp.mpf(1) / 2 - energy / f)
        right = scale * (mp.mpf(1) / 2 - energy / f)
        return (mp.airyai(left) * mp.airybi(right)
                - mp.airyai(right) * mp.airybi(left))
    start = mp.mpf(float(ground(float(f))[0]))
    return mp.findroot(wall_condition, (start, start + mp.mpf("0.001")))


C_airy = float((mp.pi**2 / 2 - airy_level(0.1)) / mp.mpf(0.1)**2)
assert abs(C_airy / C - 1) < 1e-5

# Example inputs: lengths in nm, energies in meV, fields in V/m.
L, field = 8.0, 2.0e6
m_heavy, m_light, m_oxide = 0.92, 0.19, 0.50
eps_si, eps_ox = 11.7, 3.9
barrier, gap = 3100.0, 1120.0
oxide_thickness, layer_step = 10.0, 0.136
sheet_density = 1e14  # per square metre
valley_splitting = 0.5  # assumed rough size
to_meV = 1e3 / const.e
h2_over_m0 = const.hbar**2 / const.m_e * 1e18 * to_meV  # meV nm^2
slope = field * 1e-6  # meV per nm


def lowering(mass, width):
    return C * mass * slope**2 * width**4 / h2_over_m0


unit = h2_over_m0 / (m_heavy * L**2)
f_example = slope * L / unit
E1 = np.pi**2 / 2 * unit
second_order = lowering(m_heavy, L)
exact_scaled = float(airy_level(f_example))
assert abs(exact_scaled - ground(f_example)[0]) < 1e-8
exact = E1 - exact_scaled * unit
excess = second_order / exact - 1
assert 0 < excess < 0.03
state = ground(f_example)[1]
shift_exact = L * (state @ position @ state)
shift_second = -2 * C * f_example * L
f_ten = brentq(lambda f: C * f**2 / (np.pi**2 / 2 - ground(f)[0]) - 1.1, 5, 100)
field_ten = f_ten / f_example * field


# Finite oxide barrier with a mass step, by finite differences.
def finite_barrier_level(force):
    h = 0.01
    half_points = int(round((L / 2 + 2) / h))
    z = h * np.arange(-half_points, half_points + 1)
    outside = np.abs(z) - L / 2
    step = np.where(outside > h / 2, 1.0, np.where(outside > -h / 2, 0.5, 0.0))
    inner = np.clip(z, -L / 2, L / 2)
    potential = force * (inner + eps_si / eps_ox * (z - inner)) + barrier * step
    middle = np.append(z - h / 2, z[-1] + h / 2)
    mass = np.where(np.abs(middle) < L / 2, m_heavy, m_oxide)
    hop = h2_over_m0 / (2 * mass * h**2)
    return eigh_tridiagonal(hop[:-1] + hop[1:] + potential, -hop[1:-1],
                            select="i", select_range=(0, 0))[0][0]


E1_finite = finite_barrier_level(0.0)
finite = E1_finite - finite_barrier_level(slope)
kappa = np.sqrt(2 * m_oxide * barrier / h2_over_m0)
delta = m_oxide / (m_heavy * kappa)
width_factor = (1 + 2 * delta / L)**4
assert abs(finite / exact / width_factor - 1) < 0.01

# Image charges q^|j| at j*L + (-1)^j*z: test the interface conditions.
q = (eps_si - eps_ox) / (eps_si + eps_ox)
orders = np.arange(-60, 61)


def image_potential(z, z0, in_oxide):
    centres = orders + (-1.0)**np.abs(orders) * z0
    terms = q**np.abs(orders) / np.sqrt(0.3**2 + (z - centres)**2)
    return (1 + q) * terms[orders <= 0].sum() if in_oxide else terms.sum()


for z0 in (-0.17, 0.17):
    values = [image_potential(0.5, z0, side) for side in (False, True)]
    slopes = [(image_potential(0.5 + 1e-5, z0, side)
               - image_potential(0.5 - 1e-5, z0, side)) / 2e-5
              for side in (False, True)]
    assert abs(values[0] - values[1]) < 1e-10
    assert abs(eps_si * slopes[0] - eps_ox * slopes[1]) < 1e-6

# Self-energy of the electron from its images, inside hard walls.
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0) * 1e9 * to_meV
self_energy = np.zeros_like(x)
for j in orders[orders != 0]:
    distance = np.abs(x - (j + (-1.0)**abs(j) * x))
    self_energy += q**abs(j) / distance
self_energy *= coulomb / (2 * eps_si * L)
image_matrix = (basis * (w * self_energy / unit)) @ basis.T
with_image = unit * (ground(0.0, image_matrix)[0]
                     - ground(f_example, image_matrix)[0])
assert with_image < exact

# Other valleys and thermal population (low density, two-dimensional bands).
E1_light = np.pi**2 / 2 * h2_over_m0 / (m_light * L**2)
lowering_light = lowering(m_light, L)


def ground_fraction(temperature):
    kT = const.k * temperature * to_meV
    k = np.arange(1, 41)
    heavy = 2 * m_light * np.exp(-(k**2 - 1) * E1 / kT)
    light = (4 * np.sqrt(m_light * m_heavy)
             * np.exp(-(k**2 * E1_light - E1) / kT))
    return heavy[0] / (heavy.sum() + light.sum())


kT_cold = const.k * 4.0 * to_meV
fraction_cold, fraction_warm = ground_fraction(4.0), ground_fraction(300.0)

# Space charge, Fermi energy (two valleys, two spins) and one atomic layer.
field_change = const.e * sheet_density / (eps_si * const.epsilon_0)
fermi = np.pi * h2_over_m0 * sheet_density * 1e-18 / (2 * m_light)
step_E1 = E1 * (1 - (L / (L + layer_step))**2)
step_lowering = lowering(m_heavy, L + layer_step) / second_order - 1

# Tunnelling: lowest barrier used throughout, prefactor set to one.
oxide_drop = slope * eps_si / eps_ox * oxide_thickness
lowest_barrier = barrier - E1 - slope * L / 2 - oxide_drop
kappa_low = np.sqrt(2 * m_oxide * lowest_barrier / h2_over_m0)
speed = np.pi * const.hbar / (m_heavy * const.m_e * L * 1e-9)
attempt_rate = speed / (2 * L * 1e-9)
lifetime = np.exp(2 * kappa_low * oxide_thickness) / attempt_rate

MVcm = 1e-8  # V/m to MV/cm
print(f"C from formula: {C:.8f}")
print(f"C from sum over states: {C_from_sum:.8f}")
print(f"C from Airy level at f = 0.1: {C_airy:.8f}")
print(f"share of n = 2 in the sum: {100 * share_n2:.2f} %")
print(f"film thickness L: {L:.1f} nm")
print(f"field F: {field * MVcm:.3f} MV/cm")
print(f"heavy mass along z: {m_heavy:.2f} m0")
print(f"light mass: {m_light:.2f} m0")
print(f"scaled energy unit: {unit:.4f} meV")
print(f"energy drop across film: {slope * L:.2f} meV")
print(f"scaled field f: {f_example:.3f}")
print(f"lambda = 2f/pi^3: {2 * f_example / np.pi**3:.3f}")
print(f"ground level E1 at F = 0: {E1:.3f} meV")
print(f"gap E2 - E1 at F = 0: {3 * E1:.2f} meV")
print(f"second-order lowering: {second_order:.4f} meV")
print(f"second-order lowering: {second_order * 1e-3:.3e} eV")
print(f"exact hard-wall lowering: {exact:.4f} meV")
print(f"second order too large by: {100 * excess:.2f} %")
print(f"second-order displacement: {shift_second:.3f} nm")
print(f"exact hard-wall displacement: {shift_exact:.3f} nm")
print(f"scaled field for 10 % error: {f_ten:.1f}")
print(f"field for 10 % error: {field_ten * MVcm:.3f} MV/cm")
print(f"oxide barrier (rough): {barrier / 1e3:.1f} eV")
print(f"oxide mass (rough): {m_oxide:.2f} m0")
print(f"penetration length delta: {delta:.4f} nm")
print(f"E1 with finite barrier: {E1_finite:.3f} meV")
print(f"lowering with finite barrier: {finite:.4f} meV")
print(f"finite/hard-wall lowering: {finite / exact:.4f}")
print(f"effective-width factor: {width_factor:.4f}")
print(f"permittivities Si, oxide (rough): {eps_si:.1f}, {eps_ox:.1f}")
print(f"lowering with image repulsion: {with_image:.4f} meV")
print(f"image/hard-wall lowering: {with_image / exact:.4f}")
print(f"hard-wall light-mass valley level: {E1_light:.2f} meV")
print(f"hard-wall light-mass valley lowering: {lowering_light:.4f} meV")
print(f"thermal energy at 4 K: {kT_cold:.3f} meV")
print(f"ground-subband share at 4 K: {100 * fraction_cold:.2f} %")
print(f"hard-wall ground-subband share at 300 K: {100 * fraction_warm:.1f} %")
print(f"valley splitting (assumed rough): {valley_splitting:.1f} meV")
print(f"sheet density: {sheet_density * 1e-4:.1e} cm^-2")
print(f"field change by space charge: {field_change * MVcm:.5f} MV/cm")
print(f"same, relative to F: {100 * field_change / field:.1f} %")
print(f"Fermi energy at T = 0 without valley splitting: {fermi:.3f} meV")
print(f"atomic-layer step (rough): {layer_step:.3f} nm")
print(f"fall of hard-wall E1 for one added layer: {step_E1:.3f} meV")
print(f"rise of second-order hard-wall lowering for that layer: {100 * step_lowering:.1f} %")
print(f"silicon gap (rough): {gap / 1e3:.2f} eV")
print(f"film drop / gap: {slope * L / gap:.4f}")
print(f"oxide thickness: {oxide_thickness:.1f} nm")
print(f"field in oxide: {field * eps_si / eps_ox * MVcm:.3f} MV/cm")
print(f"tunnelling lifetime estimate: {lifetime:.0e} s")
print("every check passed")
```

Printed output:

```
C from formula: 0.00219452
C from sum over states: 0.00219452
C from Airy level at f = 0.1: 0.00219452
share of n = 2 in the sum: 99.87 %
film thickness L: 8.0 nm
field F: 0.020 MV/cm
heavy mass along z: 0.92 m0
light mass: 0.19 m0
scaled energy unit: 1.2942 meV
energy drop across film: 16.00 meV
scaled field f: 12.363
lambda = 2f/pi^3: 0.797
ground level E1 at F = 0: 6.386 meV
gap E2 - E1 at F = 0: 19.16 meV
second-order lowering: 0.4341 meV
second-order lowering: 4.341e-04 eV
exact hard-wall lowering: 0.4289 meV
second order too large by: 1.22 %
second-order displacement: -0.434 nm
exact hard-wall displacement: -0.424 nm
scaled field for 10 % error: 37.6
field for 10 % error: 0.061 MV/cm
oxide barrier (rough): 3.1 eV
oxide mass (rough): 0.50 m0
penetration length delta: 0.0852 nm
E1 with finite barrier: 6.123 meV
lowering with finite barrier: 0.4660 meV
finite/hard-wall lowering: 1.0866
effective-width factor: 1.0880
permittivities Si, oxide (rough): 11.7, 3.9
lowering with image repulsion: 0.3409 meV
image/hard-wall lowering: 0.7948
hard-wall light-mass valley level: 30.92 meV
hard-wall light-mass valley lowering: 0.0897 meV
thermal energy at 4 K: 0.345 meV
ground-subband share at 4 K: 100.00 %
hard-wall ground-subband share at 300 K: 29.5 %
valley splitting (assumed rough): 0.5 meV
sheet density: 1.0e+10 cm^-2
field change by space charge: 0.00155 MV/cm
same, relative to F: 7.7 %
Fermi energy at T = 0 without valley splitting: 0.063 meV
atomic-layer step (rough): 0.136 nm
fall of hard-wall E1 for one added layer: 0.212 meV
rise of second-order hard-wall lowering for that layer: 7.0 %
silicon gap (rough): 1.12 eV
film drop / gap: 0.0143
oxide thickness: 10.0 nm
field in oxide: 0.060 MV/cm
tunnelling lifetime estimate: 2e+42 s
every check passed
```
